\section*{Why the barrier mass does not change the zone-centre bound-state count}

\section{The wrong conclusion to avoid}

Suppose a device needs three electron levels in a quantum well 12 nm wide and 0.24 eV deep, with a well mass of 0.067 electron masses. The third level is computed for several barrier masses, with everything else held fixed. When the barrier mass falls from 0.200 to 0.030 electron masses, the level climbs from 0.1870 to 0.2106 eV, towards the barrier edge at 0.24 eV. Plotted against the logarithm of the barrier mass, a straight line through these two points crosses the edge near 0.003 electron masses. This suggests that a light enough barrier will expel the level. A calculation in a small box can seem to confirm this, because hard outer walls can push a weakly bound state above the edge.

For abrupt interfaces, infinitely thick barriers of equal height and zero in-plane wavevector, the conclusion is false. The level approaches the edge but never crosses it as the barrier mass is lowered. Under these conditions the number of bound states is fixed by the width, the depth and the well mass alone.

\section{The equation and what counts as bound}

The algebra uses atomic units, with masses in electron masses. The well occupies $|z|<L/2$, where $V=0$ and $m=m_w$. Outside, $V=V_0>0$ and $m=m_b>0$, both constant out to infinity. At the zone centre, meaning zero in-plane wavevector, the BenDaniel--Duke equation is
\begin{equation}
-\frac12\frac{d}{dz}\left(\frac1{m(z)}\frac{d\psi}{dz}\right)+V(z)\psi=E\psi .
\label{eq:bdd}
\end{equation}
The function $\psi$ is continuous. Integrating \eqref{eq:bdd} over an interval of length $2\epsilon$ about an interface gives
\begin{equation}
\left[\frac{\psi'}{m}\right]_{-\epsilon}^{+\epsilon}
=2\int_{-\epsilon}^{+\epsilon}(V-E)\psi\,dz\longrightarrow0 ,
\end{equation}
because the integrand is bounded. Thus $\psi'/m$ is continuous, while $\psi'$ itself jumps if the masses differ.

A bound state is a normalizable solution. Its energy can be bracketed before any matching is done. For $E>V_0$ the exterior solution oscillates without decaying, and for $E=V_0$ it is $a+bz$. Neither is normalizable unless it vanishes. If it vanishes, $\psi$ and $\psi'/m$ are zero at the interface, and the solution is zero everywhere. Hence $E<V_0$ and the tails decay exponentially. Multiplying \eqref{eq:bdd} by $\psi^*$ and integrating by parts, with no boundary term left at infinity, gives
\begin{equation}
E\int|\psi|^2dz=\int\frac{|\psi'|^2}{2m}dz
+V_0\int_{|z|>L/2}|\psi|^2dz>0 .
\end{equation}
The right side could vanish only for a function that is constant everywhere and zero outside, which is no state. So $0<E<V_0$.

Two bound states of equal energy would have proportional tails on the right. Some combination of them would vanish there, and therefore everywhere, so the levels are nondegenerate. Since $\psi(-z)$ solves the same equation, $\psi(-z)=c\,\psi(z)$ with $c^2=1$. Every bound state is even or odd, and matching at $z=L/2$ is enough.

\section{Simple case: equal masses}

Put $m_b=m_w$ first. Define
\begin{equation}
k=\sqrt{2m_wE},\qquad \kappa=\sqrt{2m_b(V_0-E)},
\end{equation}
\begin{equation}
u=\frac{kL}{2},\qquad \theta=\frac L2\sqrt{2m_wV_0},\qquad
s=\sqrt{\theta^2-u^2}.
\end{equation}
These give $E=V_0u^2/\theta^2$, and for equal masses $\kappa/k=\sqrt{V_0/E-1}=s/u$.

An even state is $\cos kz$ inside and proportional to $e^{-\kappa z}$ on the right. Equating $-\psi'/\psi$ on the two sides gives $k\tan u=\kappa$. An odd state is $\sin kz$ inside and gives $-k\cot u=\kappa$. Since $-\cot u=\tan(u-\pi/2)$, the two conditions are
\begin{equation}
\tan u=\frac su\quad\text{(even)},\qquad
\tan\left(u-\frac\pi2\right)=\frac su\quad\text{(odd)}.
\end{equation}
The right sides are positive, so their principal arctangent lies between 0 and $\pi/2$. Inverting the tangents adds multiples of $\pi$, and both parities fit into one equation,
\begin{equation}
u-\arctan\frac su=(n-1)\frac\pi2 ,
\label{eq:equal}
\end{equation}
with odd $n$ for even states and even $n$ for odd states. Values $n\le0$ would require $u<0$ and are excluded, leaving $n=1,2,\ldots$

As $u$ grows from 0 to $\theta$, $s$ falls and $s/u$ falls, so the left side of \eqref{eq:equal} rises strictly. It starts from $-\pi/2$ and ends at $\theta$. It therefore takes the value $(n-1)\pi/2$ once if that value is below $\theta$, and not at all otherwise. The number of integers $n\ge1$ with $n-1<2\theta/\pi$ is
\begin{equation}
N=\left\lceil\frac{2\theta}{\pi}\right\rceil
=\left\lceil\frac{L\sqrt{2m_wV_0}}{\pi}\right\rceil ,
\label{eq:count}
\end{equation}
where the brackets mean rounding up to the nearest integer.

Two limits agree with what is expected. For $\theta\to0$ one state remains, so a shallow symmetric well still binds. For $V_0\to\infty$ at fixed $n$, $s/u\to\infty$ and $u\to n\pi/2$, which is the hard-wall result $kL=n\pi$.

\section{Unequal masses}

Now let $m_b$ differ from $m_w$ and set $\beta=m_w/m_b$. Continuity of $\psi'/m$ changes the two conditions to
\begin{equation}
\frac{k}{m_w}\tan u=\frac{\kappa}{m_b}\quad\text{(even)},\qquad
-\frac{k}{m_w}\cot u=\frac{\kappa}{m_b}\quad\text{(odd)}.
\end{equation}
The barrier mass appears twice, once explicitly and once inside $\kappa$. Collecting both factors gives
\begin{equation}
\frac{m_w\kappa}{m_bk}
=\frac{m_w}{m_b}\sqrt{\frac{m_b(V_0-E)}{m_wE}}
=\sqrt\beta\,\sqrt{\frac{V_0}{E}-1}
=\sqrt\beta\,\frac su .
\end{equation}
The inversion of the tangents is unchanged, and the levels obey
\begin{equation}
G(u)\equiv u-\arctan\left(\sqrt\beta\,\frac su\right)=(n-1)\frac\pi2 .
\label{eq:phase}
\end{equation}
For any $\beta>0$ the function $G$ still rises strictly from $-\pi/2$ to $\theta$. The upper end is unaffected because $\beta$ multiplies $s$, and $s=0$ at $u=\theta$. The counting argument is the same word for word, so \eqref{eq:count} holds for every barrier mass.

If $2\theta/\pi$ is an integer, the next root would sit at $u=\theta$, where $E=V_0$. That solution is not normalizable, and rounding up correctly leaves it out.

The physical reason is visible at this threshold. The tail supplies $|\psi'|/m_b=\kappa|\psi|/m_b$ at the interface, and this vanishes as $\kappa\to0$ for any fixed $m_b$. The threshold function is flat outside, so the interior function must have zero slope at both interfaces. With $k_0=\sqrt{2m_wV_0}$ this requires
\begin{equation}
k_0L=j\pi,\qquad j=1,2,\ldots,
\label{eq:threshold}
\end{equation}
a condition on the well alone. Each such width admits one more state once it is exceeded.

This reading was tested on a grid with zero-slope outer walls, which allow flat tails. At the first three threshold widths, with barrier masses 0.03, 0.092 and 0.5, an eigenvalue lay within $1.7\times10^{-6}$ eV of $V_0$.

\section{A well with numbers}

Take $L=12$ nm, $V_0=0.24$ eV, $m_w=0.067$ and $m_b=0.092$. The wavenumber at the barrier edge is $k_0=0.6497$ nm$^{-1}$, so
\begin{equation}
\theta=\frac{12\times0.6497}{2}=3.898,\qquad
\frac{2\theta}{\pi}=2.48,\qquad N=3 .
\end{equation}
The threshold spacing is $\pi/k_0=4.84$ nm, or 48.4 angstrom. Three states exist for widths above 9.67 nm and up to 14.51 nm. At fixed width and well mass, they exist for depths between 0.156 and 0.351 eV.

For the third level \eqref{eq:phase} gives $u=3.525$. Then
\begin{equation}
E_3=0.24\left(\frac{3.525}{3.898}\right)^2\ \text{eV}=0.196\ \text{eV},
\end{equation}
which lies 0.044 eV below the edge. The lower levels are at 0.023 and 0.091 eV.

Varying the barrier mass alone gives these levels:
\begin{center}
\begin{tabular}{cccc}
$m_b$ & $E_1$ (eV) & $E_2$ (eV) & $E_3$ (eV)\\
0.030 & 0.0280 & 0.1069 & 0.2106\\
0.092 & 0.0230 & 0.0910 & 0.1962\\
1.000 & 0.0116 & 0.0621 & 0.1723
\end{tabular}
\end{center}
A grid solution of \eqref{eq:bdd}, with no interface condition imposed by hand, found three states in each row.

The other parameters do change the count. Reducing the width to 9 nm lowers $2\theta/\pi$ to $2.48\times9/12=1.86$. Reducing the depth to 0.15 eV gives $2.48\sqrt{0.15/0.24}=1.96$, and reducing the well mass to 0.04 gives $2.48\sqrt{0.04/0.067}=1.92$. Each change, made alone, leaves two states, and the grid found two for barrier masses 0.03, 0.092 and 1.0. A broader test used 25 random wells with depths of 0.1 to 0.6 eV and both masses between 0.04 and 0.4, kept away from thresholds. All grid counts matched \eqref{eq:count}.

\section{What the barrier mass does change}

At fixed $u$, a heavier barrier lowers $\beta$, reduces the arctangent in \eqref{eq:phase} and raises $G$. The root must move to smaller $u$, so every level falls. It cannot fall or rise without limit, because the arctangent lies between 0 and $\pi/2$:
\begin{equation}
(n-1)\frac\pi2<u_n<\min\left(n\frac\pi2,\theta\right).
\label{eq:window}
\end{equation}

Both ends are approached. For $m_b\to\infty$ at fixed $V_0$, $\beta\to0$ and $u_n\to(n-1)\pi/2$. Here $\kappa$ grows as $\sqrt{m_b}$, but $\kappa/m_b$ tends to zero, so the well sees zero-slope walls even though the tails are short. For $m_b\to0$, $\kappa/m_b$ grows without bound at any fixed energy below $V_0$. A level with $n\pi/2<\theta$ then approaches its hard-wall value, even though its tail becomes long. If $n\pi/2\ge\theta$, the level approaches $V_0$ from below.

The third level of the example is of the last kind, since $3\pi/2=4.71$ exceeds $\theta=3.90$. Its window is
\begin{equation}
0.24\left(\frac{\pi}{3.898}\right)^2\text{eV}=0.156\ \text{eV}<E_3<0.240\ \text{eV}.
\end{equation}
This corrects the extrapolation in the opening section: lowering $m_b$ brings the level towards 0.24 eV but not past it.

\subsection{Just above a threshold}

Let $\delta=\theta-(n-1)\pi/2$ be small and positive. For $n\ge2$ the root lies near $\theta$. Since $\theta^2-u^2=s^2$, the difference $\theta-u\approx s^2/(2\theta)$ is of second order in $s$. To first order, \eqref{eq:phase} becomes
\begin{equation}
\delta\approx\sqrt\beta\,\frac s\theta .
\end{equation}
Because $(V_0-E)/V_0=s^2/\theta^2$, the binding energy is
\begin{equation}
V_0-E\approx V_0\frac{\delta^2}{\beta}
=V_0\,\delta^2\,\frac{m_b}{m_w}.
\label{eq:weak}
\end{equation}
The neglected term is small compared with $\delta$ when $s^2/(2\theta\delta)\approx\theta\delta/(2\beta)\ll1$. The arctangent was also replaced by its argument, which needs $\delta\ll1$ separately: for $n=3$, $\delta=0.756$ and $m_b=0.003$ the first ratio is only 0.07, yet the binding exceeds \eqref{eq:weak} by 19\%.

For $n=1$, $\delta=\theta$ and the root need not lie near $\theta$ in advance. Small $u$ turns $u\tan u=\sqrt\beta\,s$ into $u^2\approx\sqrt\beta\,s$. Inserting $u^2=\theta^2-s^2$ gives $s^2+\sqrt\beta\,s\approx\theta^2$. For $\theta\ll\sqrt\beta$ this yields $s\approx\theta^2/\sqrt\beta$, which leads to \eqref{eq:weak} again.

The barrier mass thus sets how strongly a new state is bound, but not whether it is bound. At $\delta=3\times10^{-4}$, for $n=1,2,3$ and barrier masses 0.03, 0.092 and 0.2, the law agreed with the roots of \eqref{eq:phase} within 2\% of the binding energy. It does not apply to the third level above, where $\delta=3.898-\pi=0.756$.

\subsection{Hard walls at a finite distance}

Place a hard wall a distance $D$ beyond each interface. The tail becomes $\sinh\kappa(D-x)$, with $x$ measured outward from the interface, and $\kappa$ in the matching condition is replaced by $\kappa\coth\kappa D$. The function $y\coth y$ has derivative $(\sinh y\cosh y-y)/\sinh^2y>0$, so the new quantity still falls as $E$ rises, and the counting argument survives. At the barrier edge, however, $\kappa\coth\kappa D\to1/D$ instead of zero. The $n$th state lies below $V_0$ if
\begin{equation}
\theta-(n-1)\frac\pi2>\arctan\frac{\beta}{k_0D}.
\label{eq:box}
\end{equation}
The barrier mass has entered the count. For the third state with $m_b=0.03$, $\beta=2.23$ and $\tan0.756=0.943$, so
\begin{equation}
D>\frac{2.23}{0.6497\times0.943}\ \text{nm}=3.6\ \text{nm}.
\end{equation}
For $m_b=0.092$ the same arithmetic gives 1.2 nm. A box with $D=2$ nm would keep the third state below the edge for the heavier barrier and lose it for the lighter one. For $D\to\infty$ the right side of \eqref{eq:box} vanishes and \eqref{eq:count} returns.

\section{Away from the zone centre}

For in-plane wavevector $q$, the kinetic energy $q^2/(2m)$ adds to the potential in each layer. Let $T=q^2/(2m_w)$ be its value in the well. In the barrier it is $\beta T$, so the depth seen by the motion along $z$ is
\begin{equation}
V_{\rm eff}=V_0+\beta T-T
=V_0-T\left(1-\frac{m_w}{m_b}\right).
\end{equation}
If $V_{\rm eff}>0$, the count is \eqref{eq:count} with $V_0$ replaced by $V_{\rm eff}$. If $V_{\rm eff}\le0$, the well bottom is no longer below the barrier edge, and no state is bound beneath that edge. The barrier mass now affects the depth, and can therefore change the count, unless it equals the well mass or $T=0$. A heavier barrier makes the well shallower as $T$ grows, and a lighter one makes it deeper.

In the example, the third state is lost when $V_{\rm eff}$ falls to 0.156 eV, which happens at
\begin{equation}
T=\frac{0.240-0.156}{1-0.067/0.092}\ \text{eV}\approx0.31\ \text{eV}.
\end{equation}
At 1.2 times this energy the grid gave two states for $m_b=0.092$, but three for $m_b=m_w$. These figures illustrate the constant-mass model and are not a prediction for GaAs. There, an in-plane energy near 0.3 eV is comparable with the separation of the L valleys from the band minimum, and the well mass is no longer constant: the formula used in the next section raises it by about 20\% at 0.3 eV. Letting the well mass grow with energy, as in the next section, keeps the third state bound even at 0.37 eV.

\section{Beside a real GaAs well}

The parameters are rough typical values for electrons in GaAs between AlGaAs barriers with an aluminium fraction near 0.3, a combination used in infrared detectors and modulators. Changing the alloy changes the depth as well as the barrier mass, so it can change the count through $V_0$. The independence of the barrier mass also needs equal barrier heights. If one barrier is higher, its tail still decays at the lower edge, and $\kappa/m_b$ does not vanish there. A 10.5 nm well between barriers of 0.40 and 0.24 eV holds two states for $m_b=0.092$ and three for $m_b=0.2$. Graded interfaces bring the barrier mass in as well. With potential and mass graded linearly over 2 nm, the second threshold width, measured between the midpoints of the gradings, is 9.65, 9.59 and 9.08 nm for $m_b=0.03$, 0.092 and 0.5; for a grading of 0.56 nm it stays within about 0.01 nm of 9.67 nm. An applied field can turn a bound level into a resonance. At 0.05 MV/cm the potential drops by 0.060 eV across the well, and the edge on the low side falls by half of this, to 0.210 eV. With the tilt confined to the well, three levels remain below that edge, the highest at 0.195 eV, only 0.015 eV beneath it. If the field continues into the barrier, the semiclassical tunnelling factor is about 0.5. An estimate that large is only indicative. Matching Airy functions with an outgoing wave on the low side places the third level at 0.193 eV with a width of about 0.005 eV, a lifetime near 0.1 ps. It is a leaky resonance, and the count in \eqref{eq:count} describes flat bands.

In this example at zero in-plane wavevector, nonparabolicity moves the energies but not the count. Let the well mass be $m_w(1+E/E_g)$, with $E_g=1.4$ eV and the barrier mass held fixed. Then $u$ still rises with $E$, and the square of the tangent's right side is proportional to
\begin{equation}
\left(1+\frac E{E_g}\right)\left(\frac{V_0}E-1\right)
=\frac{V_0}E-1+\frac{V_0-E}{E_g},
\end{equation}
which still falls. The counting argument therefore holds with the well mass taken at $E=V_0$. That mass is 0.0785, $2\theta/\pi$ becomes 2.69, and $N$ stays at 3. The third level drops by 0.014 eV, about a third of its original binding energy. The drop depends on the assumed parameters: for $E_g$ between 1.4 and 1.64 eV, with the barrier mass fixed or given the analogous energy dependence with a gap of 1.8 eV, it lies between 0.012 and 0.014 eV.

A second identical well behind a 10 nm barrier splits the top level by 0.002 eV, about 4\% of its binding energy. At 300 K, $k_BT=0.026$ eV, so the third level is bound by only 1.7 times the thermal energy, and thermal escape from it can matter. An in-plane energy equal to $k_BT$ reduces the depth by 0.007 eV, leaving 0.233 eV, well above the 0.156 eV needed for three states. Space charge, alloy disorder and the temperature dependence of the band offset are not included. The numerical output gives the remaining digits and the grid-refinement shifts.

\section*{Numbers as computed}
\begin{verbatim}
Width 12.0 nm, depth 0.240 eV
Well mass 0.067, barrier mass 0.092 (electron masses)
k at E=V0: 0.6497 1/nm; theta 3.8979
L*k0/pi 2.4815; bound states 3
Threshold spacing 4.836 nm = 48.36 angstrom
Threshold widths (nm): 4.84 9.67 14.51
Depth range giving 3 states: 0.1559 to 0.3508 eV
n=1: u 1.2064, E 0.0230 eV, binding 0.2170 eV, kappa 0.724 1/nm
n=2: u 2.4002, E 0.0910 eV, binding 0.1490 eV, kappa 0.600 1/nm
n=3: u 3.5247, E 0.1962 eV, binding 0.0438 eV, kappa 0.325 1/nm
Grid halving shift, max 1.7e-05 eV
Fine grid minus phase equation, max 5.6e-06 eV
Barrier mass; grid count; levels (eV)
0.030; 3; 0.0280 0.1069 0.2106
0.067; 3; 0.0245 0.0955 0.2003
0.092; 3; 0.0230 0.0910 0.1962
0.200; 3; 0.0191 0.0803 0.1870
1.000; 3; 0.0116 0.0621 0.1723
Only width 9 nm changed: grid count 2
Only depth 0.15 eV changed: grid count 2
Only well mass 0.04 changed: grid count 2
Random wells matching the count rule: 25
Flat-tail state: max distance from V0 1.7e-06 eV
In-plane energy that removes the top state: 0.309 eV
Count at 1.2 times that energy: 2; with mb=mw: 3
Nonparabolic, gap 1.4 eV: mass at V0 0.0785
  L*k0/pi 2.686, count 3
  level shifts (eV): -0.0002 -0.0033 -0.0138
Field 0.05 MV/cm: drop across well 0.060 eV
  levels below low-side edge 3, highest 0.1951 eV
  barrier left 0.0149 eV, WKB exponent 0.76, exp(-exponent) 0.47
Neighbour behind 10 nm: top-level splitting 0.00195 eV
  grid halving shift 7.2e-07 eV
kT at 300 K 0.0259 eV; top binding/kT 1.69
Depth lost at in-plane energy kT: 0.0070 eV
\end{verbatim}
